**Apparent overlay error from a tilted imaging bundle**

Two marks separated by height `h` in air and viewed at one common focus acquire the relative displacement `-h tan(t)`, where `t` is the bundle tilt and overlay means upper minus lower position. For 1000 nm and 2 mrad the ray formula gives −2.000 nm. The program propagates equally wide smooth marks in air as scalar waves and asserts that their centroids agree with this formula within 1% and that the error does not depend on the common focus. It also asserts the reduction by an oxide film of index `n`, to 1.370 nm in size, and the near removal of the lower mark's shift by refocusing. Integration over a displaced disc of directions is compared with `h sin(t)/sqrt(n² − NA²)`, where `NA` is the numerical aperture; the sizes are 2.309 nm in air and 1.458 nm through oxide. Wave propagation with repeated film reflections of the lower mark's light is compared with the derived limits, 0.843 and 1.186 times the narrow-bundle error. With both the wide cone and monochromatic reflections of the lower mark's light, the scanned error through oxide runs from 1.104 to 1.934 nm. This range holds for a common focus on the upper mark and reflection amplitudes fixed at their normal-incidence values; unlike the basic error in air, it depends on the common focus. Finally, the program asserts that readings before and after a 180° wafer rotation separate a true overlay of 3 nm from the tool error.

## Check in Python

```python
"""Apparent overlay error from a tilted imaging bundle.

Result under test: two marks separated in height by h and viewed at one
common focus are displaced relative to each other by -h*tan(t), where t is
the tilt in air and overlay means x_upper - x_lower. Without reflections,
a film of index n between the marks reduces the size to about h*t/n for a
narrow bundle, and a uniformly filled cone of numerical aperture NA gives
h*sin(t)/sqrt(n^2 - NA^2).
Lengths are in nm, angles in rad. Waves are scalar and monochromatic.
"""
import numpy as np

height = 1000.0
tilt = 2.0e-3
wavelength = 600.0
aperture = 0.5
n_oxide = 1.46       # rough typical value
n_silicon = 3.9      # rough typical value, absorption ignored
true_overlay = 3.0
mark_width = 2000.0  # 1/e half-width of the mark's field
k = 2 * np.pi / wavelength

# Wave model: a smooth bright mark carries the tilted phase and is
# propagated through a layer and then through air to the focus plane.
points, spacing = 4096, 30.0
x = (np.arange(points) - points // 2) * spacing
s = 2 * np.pi * np.fft.fftfreq(points, spacing) / k
propagating = np.abs(s) < 0.9
s_safe = np.where(propagating, s, 0.0)


def wave_centroid(center, depth, index, air_gap, q=0.0, phase=0.0):
    """Intensity centroid; q is the amplitude ratio per extra round trip."""
    field = np.exp(-((x - center) / mark_width) ** 2
                   + 1j * k * np.sin(tilt) * x)
    layer_phase = k * depth * np.sqrt(index**2 - s_safe**2)
    air_phase = k * air_gap * np.sqrt(1 - s_safe**2)
    trips = sum((q * np.exp(1j * phase)) ** m * np.exp(2j * m * layer_phase)
                for m in range(9))
    transfer = propagating * trips * np.exp(1j * (layer_phase + air_phase))
    intensity = np.abs(np.fft.ifft(np.fft.fft(field) * transfer)) ** 2
    return np.sum(x * intensity) / np.sum(intensity)


def wave_overlay(upper, lower, focus, index=1.0):
    """Both marks viewed at the same focus height above the lower mark."""
    gap = focus - height
    return (wave_centroid(upper, 0.0, 1.0, gap)
            - wave_centroid(lower, height, index, gap))


# Basic error and, for equal marks, its independence of the common focus
error_air = -height * np.tan(tilt)
focus_heights = [0.0, 500.0, 1000.0, 2000.0]
wave_errors = [wave_overlay(0.0, 0.0, z) for z in focus_heights]
assert np.allclose(wave_errors, error_air, rtol=0.01)
assert np.ptp(wave_errors) < 1e-5
small_angle_difference = height * (np.tan(tilt) - tilt)

# A common focus midway between the marks is within a quarter wave
edge_waves = 0.5 * height * (1 - np.sqrt(1 - aperture**2)) / wavelength
assert edge_waves < 0.25

# Film between the marks
tilt_film = np.arcsin(np.sin(tilt) / n_oxide)
error_film = -height * np.tan(tilt_film)
wave_film = wave_overlay(0.0, 0.0, 1000.0, n_oxide)
assert np.isclose(wave_film, error_film, rtol=0.01)
# For a narrow bundle without reflections, focusing on the lower mark at
# its apparent depth nearly removes its shift
refocused_shift = wave_centroid(0.0, height, n_oxide, -height / n_oxide)
assert abs(refocused_shift) < 0.01

# Wide cone: quadrature over a displaced disc of direction cosines
nodes, weights = np.polynomial.legendre.leggauss(40)
radius = 0.5 * aperture * (nodes + 1)
angle = 2 * np.pi * np.arange(80) / 80
rr, aa = np.meshgrid(radius, angle, indexing="ij")
area = (weights * radius)[:, None] * np.ones_like(aa)
sx = np.sin(tilt) + rr * np.cos(aa)
sy = rr * np.sin(aa)


def cone_shift(index, q=0.0, phase=0.0):
    """Mean ray displacement, with film reflections when q is not zero."""
    cosine_part = np.sqrt(index**2 - sx**2 - sy**2)
    z = q * np.exp(1j * (phase + 2 * k * height * cosine_part))
    power = 1 / np.abs(1 - z) ** 2
    slope = sx / cosine_part * (1 - q**2) * power
    return height * np.sum(area * power * slope) / np.sum(area * power)


cone_air = cone_shift(1.0)
cone_film = cone_shift(n_oxide)
for index, value in ((1.0, cone_air), (n_oxide, cone_film)):
    formula = height * np.sin(tilt) / np.sqrt(index**2 - aperture**2)
    assert np.isclose(value, formula, rtol=1e-4)

# Repeated reflections of the lower mark's light, focus on the upper mark:
# scan the unknown phase of one extra round trip
r_top = (n_oxide - 1) / (n_oxide + 1)
r_bottom = (n_silicon - n_oxide) / (n_silicon + n_oxide)
q = r_top * r_bottom
phases = np.linspace(0, 2 * np.pi, 72, endpoint=False)
plain = wave_centroid(0.0, height, n_oxide, 0.0)
ratios = [wave_centroid(0.0, height, n_oxide, 0.0, q, p) / plain
          for p in phases]
low_factor, high_factor = (1 - q) / (1 + q), (1 + q) / (1 - q)
assert np.isclose(min(ratios), low_factor, rtol=0.02)
assert np.isclose(max(ratios), high_factor, rtol=0.02)
cone_scan = [cone_shift(n_oxide, q, p) for p in phases]
assert min(cone_scan) < cone_film < max(cone_scan)

# Wafer rotation reverses mark positions but leaves the tool tilt unchanged
lower_position = 10.0
upper_position = lower_position + true_overlay
reading_0 = wave_overlay(upper_position, lower_position, 500.0)
reading_180 = wave_overlay(-upper_position, -lower_position, 500.0)
recovered = (reading_0 - reading_180) / 2
tool_error = (reading_0 + reading_180) / 2
assert np.isclose(recovered, true_overlay, atol=1e-4)
assert np.isclose(tool_error, error_air, rtol=0.01)

print(f"height separation: {height:.0f} nm")
print(f"bundle tilt in air: {tilt * 1e3:.1f} mrad")
print(f"wavelength: {wavelength:.0f} nm")
print(f"numerical aperture: {aperture:.2f}")
print(f"oxide index (rough): {n_oxide:.2f}")
print(f"silicon index (rough): {n_silicon:.1f}")
print(f"wave-test mark half-width: {mark_width:.0f} nm")
print(f"overlay error in air, ray formula: {error_air:.3f} nm")
print(f"tan(t) minus t, times height: {small_angle_difference:.2e} nm")
for z, value in zip(focus_heights, wave_errors):
    gap = z - height
    up = wave_centroid(0.0, 0.0, 1.0, gap)
    low = wave_centroid(0.0, height, 1.0, gap)
    print(f"focus {z:.0f} nm: upper {up:.3f}, lower {low:.3f}, "
          f"error {value:.3f} nm")
print(f"cone-edge path error, focus midway: {edge_waves:.3f} waves")
print(f"tilt inside oxide: {tilt_film * 1e3:.3f} mrad")
print(f"overlay error through oxide, ray formula: {error_film:.3f} nm")
print(f"overlay error through oxide, wave test: {wave_film:.3f} nm")
print(f"lower-mark shift after refocusing: {refocused_shift:.4f} nm")
print(f"error size in air, full cone: {cone_air:.3f} nm")
print(f"error size through oxide, full cone: {cone_film:.3f} nm")
print(f"reflection amplitude at oxide top: {r_top:.3f}")
print(f"reflection amplitude at silicon: {r_bottom:.3f}")
print(f"amplitude ratio per extra round trip: {q:.4f}")
print(f"narrow-bundle factor, lowest formula: {low_factor:.3f}")
print(f"narrow-bundle factor, highest formula: {high_factor:.3f}")
print(f"narrow-bundle factor, lowest wave test: {min(ratios):.3f}")
print(f"narrow-bundle factor, highest wave test: {max(ratios):.3f}")
print(f"oxide, cone and reflections, focus on upper mark, lowest size: {min(cone_scan):.3f} nm")
print(f"oxide, cone and reflections, focus on upper mark, highest size: {max(cone_scan):.3f} nm")
print(f"chosen true overlay: {true_overlay:.3f} nm")
print(f"reading at 0 degrees: {reading_0:.3f} nm")
print(f"reading at 180 degrees: {reading_180:.3f} nm")
print(f"half difference, recovered overlay: {recovered:.3f} nm")
print(f"half sum, tool error: {tool_error:.3f} nm")
print("all good")
```

Running it gives:

```
height separation: 1000 nm
bundle tilt in air: 2.0 mrad
wavelength: 600 nm
numerical aperture: 0.50
oxide index (rough): 1.46
silicon index (rough): 3.9
wave-test mark half-width: 2000 nm
overlay error in air, ray formula: -2.000 nm
tan(t) minus t, times height: 2.67e-06 nm
focus 0 nm: upper -2.007, lower -0.000, error -2.007 nm
focus 500 nm: upper -1.003, lower 1.003, error -2.007 nm
focus 1000 nm: upper -0.000, lower 2.007, error -2.007 nm
focus 2000 nm: upper 2.007, lower 4.014, error -2.007 nm
cone-edge path error, focus midway: 0.112 waves
tilt inside oxide: 1.370 mrad
overlay error through oxide, ray formula: -1.370 nm
overlay error through oxide, wave test: -1.372 nm
lower-mark shift after refocusing: -0.0025 nm
error size in air, full cone: 2.309 nm
error size through oxide, full cone: 1.458 nm
reflection amplitude at oxide top: 0.187
reflection amplitude at silicon: 0.455
amplitude ratio per extra round trip: 0.0851
narrow-bundle factor, lowest formula: 0.843
narrow-bundle factor, highest formula: 1.186
narrow-bundle factor, lowest wave test: 0.843
narrow-bundle factor, highest wave test: 1.186
oxide, cone and reflections, focus on upper mark, lowest size: 1.104 nm
oxide, cone and reflections, focus on upper mark, highest size: 1.934 nm
chosen true overlay: 3.000 nm
reading at 0 degrees: 0.993 nm
reading at 180 degrees: -5.007 nm
half difference, recovered overlay: 3.000 nm
half sum, tool error: -2.007 nm
all good
```
